# Why two nitrogen acceptors empty a neutral hafnia vacancy

In a model hafnia crystal with one missing oxygen atom, the vacancy state lies 3.053 eV above the valence band top and holds two electrons. Replace one oxygen by nitrogen and it holds one electron; replace two and it holds none. Through all of this the calculated level stays at 3.053 eV. Such stillness is special to this model, which has no electron repulsion and whose chosen couplings give the state almost no weight on the nitrogens. But it shows that the state can be emptied without being moved, so the first cause must be sought in the number of electrons, not in the position of the level.

Counting shows what is possible. Whether the electrons really leave is a question of energy, which has four main parts: the drop in level, electron repulsion, lattice relaxation and Coulomb attraction. They are taken in turn below.

## 1. The electron count

In the ionic picture of HfO$_2$, hafnium is Hf$^{4+}$ and oxygen is O$^{2-}$. Three oxide ions carry charge $-6$, and so do two nitride ions N$^{3-}$. Three oxygens can therefore be exchanged for two nitrogens and one empty site, with every remaining anion shell full and no electron left for the empty site.

The same result follows from counting orbitals. Treat the oxygen 2s electrons as core. Each Hf then supplies four valence electrons, and each O supplies four 2p electrons and three 2p orbitals. A supercell of 32 Hf and 64 O has

$$4(32)+4(64)=384=2\times 3\times 64$$

electrons, which just fill the 192 valence states.

Now remove one neutral oxygen atom. It takes away four electrons, but also three orbitals, which is room for six. There remain 380 electrons and $2\times189=378$ valence places. Two electrons are left over, and they occupy the vacancy state.

Nitrogen has the same three 2p orbitals as oxygen but one electron fewer. With $m$ nitrogens there are $380-m$ electrons for the same 378 places. If the valence and nitrogen states all lie below the vacancy state, the latter holds

$$n_{\rm gap}=\max(2-m,\,0).\tag{1}$$

Diagonalizing the supercell gives 2, 1, 0 and 0 electrons for $m=0,1,2,3$. The third nitrogen finds no vacancy electron to take and leaves one hole in the valence states. The level of 3.053 eV belongs to this cell size; in a cell with 108 Hf and 216 anion sites it lies about 0.002 eV higher.

**Why there is one gap state.** The supercell has p orbitals on the anions, d orbitals on Hf with bare energy $E_d=5.8$ eV, and one s-like orbital centred on the vacancy with $E_s=3.8$ eV. The bare p energies are zero for O and $E_p=1.5$ eV for N. Only p–d and s–d couplings are included. Let there be $P$ p orbitals, and number the eigenvalues $\lambda_k$ upwards. The variational principle says that the $k$-th eigenvalue of the full matrix cannot exceed the $k$-th eigenvalue of any diagonal block. Applied to the p block, and then to the p and s orbitals together, it gives

$$\lambda_P\le E_p,\qquad \lambda_{P+1}\le E_s .$$

The same principle counted from the top gives lower bounds. The block of s and d orbitals gives $\lambda_{P+1}\ge E_-$, where $E_-$ is its lowest eigenvalue, and the d block gives $\lambda_{P+2}\ge E_d$.

To find $E_-$, note that the s orbital couples with strength $V_s$ to one d combination on each of its four Hf neighbours, hence with strength $\sqrt4\,V_s$ to their normalized sum. The resulting two-level problem has the lower root

$$E_-=\frac{E_s+E_d}{2}-\sqrt{\left(\frac{E_d-E_s}{2}\right)^2+4V_s^2}.$$

If $E_->E_p$, there are $P$ states at or below $E_p$, one state between $E_-$ and $E_s$, and all others at or above $E_d$. Here $V_s=0.8$ eV gives $E_-=2.91$ eV, which is above $E_p=1.5$ eV, so the condition is met. Equation (1) thus does not depend on the details of the p–d bonding.

**What the missing electron does.** Nitrogen differs from oxygen in two ways: its p level is higher, and it has one electron fewer. The two can be separated. When both substitutes keep the raised p level but are given oxygen's four p electrons, the calculated vacancy state still holds two electrons. The electron deficit empties it, not the raised p level.

Conversely, two nitrogens in a crystal without a vacancy leave two valence holes, and the highest valence state has 0.875 of its weight on the nitrogens (0.876 in the larger cell). These are the acceptor holes that the vacancy electrons fill.

**Occupation and local charge.** The population of the s orbital falls from 1.594 to 0.805 to 0.016 as $m$ goes from 0 to 2. It is not 2, 1, 0 because the gap state extends onto neighbouring atoms. Each electron removed takes about 0.79 from the s orbital. The remaining 0.016 belongs to filled valence states that reach slightly into the vacancy. An empty gap state does not mean zero electron density at the site.

## 2. The drop in level

The supercell has no electron repulsion and no lattice motion, so its level should not be used for energies. For these I use a separate model with one orbital on the vacancy and one acceptor orbital on each nitrogen. All energies are measured from the valence band top.

Let $\varepsilon$ be the energy of a single electron in the unrelaxed vacancy and $U$ the repulsion between two electrons there. In the mean field of its partner, each electron of the neutral vacancy has the energy $\varepsilon+U$. With $\varepsilon=2.0$ eV and $U=1.0$ eV this is 3.0 eV. Let $\varepsilon_N=0.5$ eV be the acceptor level, defined as the energy needed to bring an electron from the valence band top to a neutral nitrogen and make it N$^-$.

Moving two electrons down this step gives the first estimate:

$$\Delta E_{\rm level}=2(\varepsilon_N-\varepsilon-U)=2(0.5-3.0)=-5.0\ {\rm eV}.\tag{2}$$

A negative sign means that energy is released. This is the gain from filling the nitrogen holes, as read from one-electron levels, and it is the largest single contribution. It treats both electrons as if they left the same unchanged vacancy, and that has to be corrected.

## 3. Electron repulsion

The neutral vacancy has electronic energy $2\varepsilon+U$: two electrons form one repelling pair. Equation (2) credits the transfer with $2\varepsilon+2U$, so it counts the pair twice. In physical terms, the first electron leaves from $\varepsilon+U$. The second has no partner and leaves from $\varepsilon$. The correction is

$$\Delta E_{\rm rep}=+U=+1.0\ {\rm eV}.$$

It works against the transfer. On a rigid lattice, with the charges far apart, the release would be 4.0 eV.

## 4. Lattice relaxation

When electrons leave, the surrounding ions feel a charged vacancy and move. Describe this by one harmonic coordinate $Q$ with stiffness $K$ and a force $F$ per missing electron. For $n$ electrons on the vacancy the lattice energy is

$$\tfrac12KQ^2-F(2-n)Q .$$

Set $Q=(F/K)x$ and $\lambda=F^2/2K$. The first term becomes $(F^2/2K)x^2=\lambda x^2$, and the second becomes $-(F^2/K)(2-n)x=-2\lambda(2-n)x$. The vacancy energy is then

$$E(n,x)=\varepsilon n+\frac U2n(n-1)+\lambda x^2-2\lambda(2-n)x.\tag{3}$$

Setting the derivative $2\lambda x-2\lambda(2-n)$ to zero gives $x=2-n$, and the lattice energy there is $-\lambda(2-n)^2$. The relaxed energies are

$$E_2=2\varepsilon+U,\qquad E_1=\varepsilon-\lambda,\qquad E_0=-4\lambda .$$

Relaxation grows as the square of the charge: a doubly charged vacancy gains four times as much as a singly charged one. With $\lambda=0.4$ eV,

$$\Delta E_{\rm relax}=-4\lambda=-1.6\ {\rm eV}.$$

Differences of the relaxed energies define the charge-transition levels:

$$\varepsilon(+/0)=E_2-E_1=\varepsilon+U+\lambda=3.4\ {\rm eV},$$
$$\varepsilon(2{+}/+)=E_1-E_0=\varepsilon+3\lambda=3.2\ {\rm eV}.$$

They are spaced by $U-2\lambda=0.2$ eV. Relaxation has cancelled most of the repulsion, so the second electron is almost as easy to remove as the first. For nitrogens far away the total is

$$\Delta E_\infty=2\varepsilon_N-\varepsilon(+/0)-\varepsilon(2{+}/+)=1.0-6.6=-5.6\ {\rm eV}.\tag{4}$$

This equals $-5.0+1.0-1.6$ eV, the sum of the parts so far. Nearness is therefore not what makes the transfer favourable in this model. Distant nitrogens could also hold the electrons, provided that the electrons can reach them.

## 5. Coulomb binding, and what nearness adds

After the transfer the vacancy has charge $+2$ and each nitrogen $-1$, in units of $e$. The complex is neutral as a whole, but its parts attract. In Gaussian units, for a distance $R$ and dielectric constant $\kappa$, define

$$C=\frac{e^2}{\kappa R}.$$

The example takes $\kappa=20$ and puts both nitrogens on nearest anion sites, $R=0.255$ nm from the vacancy and at right angles. This gives $C=0.282$ eV. The nitrogens are $\sqrt2R=0.361$ nm apart, so their repulsion is $C'=C/\sqrt2=0.200$ eV. Each vacancy–nitrogen pair contributes $(+2)(-1)C=-2C$, and there are two such pairs:

$$\Delta E_{\rm Coul}=-4C+C'=-0.93\ {\rm eV}.$$

With nitrogens on opposite sides of the vacancy, $C'$ would be $C/2$ and the binding $-3.5C\approx-0.99$ eV, so the arrangement matters little. The complete transfer energy is

$$\Delta E_2=2\varepsilon_N-\varepsilon(+/0)-\varepsilon(2{+}/+)-4C+C'=-6.53\ {\rm eV}.\tag{5}$$

| Contribution | Energy (eV) |
|---|---:|
| Drop in level | $-5.00$ |
| Repulsion correction | $+1.00$ |
| Lattice relaxation | $-1.60$ |
| Coulomb binding | $-0.93$ |
| Total | $-6.53$ |

The total is $-1.05\times10^{-18}$ J per complex. It is the energy of moving electrons between defects that are already present. It is not the energy of forming the vacancy or of inserting nitrogen.

## 6. Both electrons must go

A favourable double transfer does not exclude a still lower state with one electron moved. After one transfer the charges are $+1$, $-1$ and $0$, with a single attraction $-C$:

$$\Delta E_1=\varepsilon_N-\varepsilon(+/0)-C=0.5-3.4-0.282=-3.18\ {\rm eV}.\tag{6}$$

The second transfer changes the energy by

$$\Delta E_2-\Delta E_1=\varepsilon_N-\varepsilon(2{+}/+)-3C+C'=-3.35\ {\rm eV}.$$

Both steps go downhill, and the second releases slightly more, since it creates a doubly charged centre next to two negative ones. One nitrogen alone could not do this: its acceptor orbital has room for one electron.

**When the transfer fails.** Raise $\varepsilon_N$ with all else fixed. The double transfer stops paying when $\Delta E_2=0$, that is at

$$\varepsilon_N^*=\tfrac12\left[\varepsilon(+/0)+\varepsilon(2{+}/+)+4C-C'\right]=\tfrac12(6.6+0.93)=3.765\ {\rm eV}.\tag{7}$$

Here (6) gives $\Delta E_1=3.765-3.4-0.282=+0.08$ eV, so the singly charged vacancy is not the ground state either. The vacancy changes directly from two electrons to none. A search through the ground states of the many-electron model, without hopping between sites, finds the switch at the same 3.765 eV. Above it the vacancy stays full although both nitrogens still have holes. The count alone is thus not sufficient.

For distant nitrogens the switch has two stages. With $C=C'=0$, the first electron leaves when $\varepsilon_N<3.4$ eV and the second when $\varepsilon_N<3.2$ eV. Between these values the vacancy keeps one electron. Coulomb binding removes this window in the close complex. The example's $\varepsilon_N=0.5$ eV is far below all these limits, so its conclusion does not hang on a few tenths of an eV.

## 7. Small corrections inside the complex

**Orbital mixing.** Electrons can hop between nitrogen and vacancy with amplitude $t=0.2$ eV. Start from the emptied vacancy, relaxed at $x=2$, and return one electron while the ions stand still. From (3),

$$E(1,2)-E(0,2)=\varepsilon-(-4\lambda)=\varepsilon+4\lambda .$$

Taking the electron from nitrogen contributes $-\varepsilon_N$. The Coulomb energy changes from $-4C+C'$ to $-C$, a rise of $3C-C'$. The cost of the virtual return is

$$D=\varepsilon+4\lambda-\varepsilon_N+3C-C'=3.75\ {\rm eV}.$$

There are four such returns: two nitrogens, each with two spins. Second-order perturbation theory gives an energy $-4t^2/D=-0.043$ eV and a vacancy population $4t^2/D^2=0.011$. Exact diagonalization gives $-0.0425$ eV and 0.0112 electrons. These figures use $\kappa=20$ throughout, which lets the ionic polarization of the surroundings follow the hop although the ions should stand still. A return with frozen ions cannot cost less than the relaxed return of 3.35 eV used below, so the second-order population cannot exceed $4t^2/(3.35\ {\rm eV})^2=0.014$. Mixing thus makes "empty" slightly inexact, by about one per cent of an electron.

**Heat.** At an anneal temperature of 1300 K, $k_BT=0.112$ eV. Returning one electron, now with the lattice relaxed, costs 3.35 eV. There are eight such states: two choices of nitrogen and two spin directions for each of the two unpaired electrons. Their weight relative to the emptied state is

$$8\,e^{-3.35/0.112}\approx10^{-12}.$$

Heat does not refill the vacancy from its own nitrogens. The estimate leaves out the full p degeneracy of nitrogen, which would change the prefactor but not this conclusion, and any movement of atoms.

## 8. Empty does not mean absent

The emptied vacancy still has a level that can accept an electron. For sudden addition, with the ions fixed, the vacancy part is $\varepsilon+4\lambda$, as found above. Each N$^-$ repels the added electron by $C$. The empty level is

$$\varepsilon_{\rm empty}=\varepsilon+4\lambda+2C=2.0+1.6+0.565=4.165\ {\rm eV}.\tag{8}$$

Before the transfer the occupied level was at 3.0 eV. Relaxation and the two negative neighbours raise it by $4\lambda+2C=2.165$ eV, while the loss of the partner's repulsion $U$ lowers it by 1.0 eV. It ends 1.6 eV below the conduction band edge at 5.8 eV. In this model nitrogen empties the gap state and does not remove it from the gap.

The Coulomb shift is uncertain, because a bulk dielectric constant need not hold between neighbouring atoms. As a trial of weaker screening, take $\kappa=5$ with all other parameters fixed. The transfer energy becomes $-9.3$ eV, so the emptying is favoured even more. The empty level rises to 5.86 eV, just above the band edge. A margin of 0.06 eV is too small to decide anything, and the three-site model has no conduction states with which the level could mix. The emptying is robust against this change; the fate of the empty level is not.

## 9. The gate stack and its electron reservoir

The gap of 5.8 eV, the dielectric constant of 20 and the silicon–hafnia conduction offset of 1.6 eV are rough values in the regime of hafnia gate dielectrics. The defect parameters $\varepsilon$, $U$, $\lambda$, $\varepsilon_N$ and $t$ are round choices, and a real film can be monoclinic or amorphous, with a spread of sites and levels. Nitrogen may also sit elsewhere than on an oxygen site or bond to another nitrogen; it then need not supply the hole counted here. The model also assumes that the oxide exchanges no electrons with its electrodes. In a device such exchange is possible, and it can change the vacancy occupation from zero back to two.

To see this, allow the lattice to relax after each capture. The two N$^-$ ions raise both transition levels by $2C$:

$$\varepsilon(2{+}/+)+2C=3.765\ {\rm eV},\qquad \varepsilon(+/0)+2C=3.965\ {\rm eV}.$$

The first agrees with $\varepsilon_N^*$ in the digits shown by numerical coincidence; the two formulas differ. The silicon conduction edge lies at $5.8-1.6=4.2$ eV. An electron from that edge gains about 0.44 eV on first capture, and a second gains about 0.24 eV. The nitrogens keep their electrons, so the refilled complex has charge $-2$.

Suppose first that the hafnia touches the silicon directly. A field of 2 MV/cm then shifts a trap 1 nm inside the oxide by 0.2 eV. With the gate positive, the trap moves down relative to silicon and capture becomes more favourable. With the opposite sign, the second capture gains only about 0.04 eV. Tunnelling does not forbid the process: for a barrier of 1.6 eV, a width of 1 nm and an effective mass of 0.2 electron masses, the factor $e^{-2qd}$, with $q=\sqrt{2m^*\phi}/\hbar$, barrier height $\phi$ and width $d$, is 0.003. This is not a capture rate, which also needs an attempt frequency and the probability of lattice relaxation.

Real stacks usually have a thin SiO$_2$ layer between silicon and hafnia, and it changes both figures. Its dielectric constant is only about 3.9, so 2 MV/cm in the hafnia means about 10 MV/cm in this layer, which is near breakdown. At that field, half a nanometre of SiO$_2$ would add about 0.5 eV to the shift, for a total of about 0.7 eV. With the gate negative, this exceeds the energy gained in either capture, so capture from the silicon edge is then unfavourable. The layer also hinders tunnelling. With a barrier of 3.1 eV and a mass of 0.4 electron masses in it, the tunnelling factor without a field falls to about $10^{-5}$. The field changes this by a factor of roughly four, upwards for a positive gate and downwards for a negative one.

Screening matters as well. For $\kappa=5$ the first recapture level is 5.46 eV, well above the silicon edge, and capture from that edge is unfavourable. The model therefore does not settle whether such a complex traps charge in a working transistor.

Two nitrogens per vacancy is thus a rule with conditions: both must act as acceptors, their levels must lie low enough, and no electrode may supply replacement electrons. In this model "low enough" means below the limit (7) for the close complex, but below 3.2 eV for distant nitrogens. Fewer acceptors leave electrons in the vacancy, while more leave holes in the valence states. The parameters of the main example are listed in the program.

## Computed results

```
Supercell: Hf sites 32, anion sites 64
Supercell p level, N: 1.500 eV
Supercell bare vacancy level: 3.800 eV
N=0: gap electrons 2, valence holes 0, level 3.053 eV, s population 1.594
N=1: gap electrons 1, valence holes 0, level 3.053 eV, s population 0.805
N=2: gap electrons 0, valence holes 0, level 3.053 eV, s population 0.016
N=3: gap electrons 0, valence holes 1, level 3.053 eV, s population 0.016
Two oxygen-count controls: gap electrons 2
Two N, no vacancy: valence holes 2
Top hole state weight on two N: 0.875
Band gap: 5.800 eV
Vacancy one-electron parameter: 2.000 eV
Vacancy repulsion U: 1.000 eV
Vacancy relaxation lambda: 0.400 eV
N acceptor level: 0.500 eV
N repulsion U: 2.000 eV
V-N hopping: 0.200 eV
Static dielectric constant: 20.000
V-N distance: 0.255 nm
N-N distance: 0.361 nm
V(+/0) relaxed level: 3.400 eV
V(2+/+) relaxed level: 3.200 eV
V-N Coulomb unit: 0.282 eV
N-N Coulomb repulsion: 0.200 eV
One-transfer energy: -3.182 eV
Two-transfer energy: -6.530 eV
Two-transfer energy: -10.462 1e-19 J
Second-transfer increment: -3.347 eV
Two-transfer energy, far apart: -5.600 eV
Coulomb binding contribution: -0.930 eV
Eigenvalue-only estimate: -5.000 eV
Critical N level, formula: 3.765 eV
Critical N level, direct: 3.765 eV
Virtual transfer cost D: 3.747 eV
Mixing energy: -0.0425 eV
Residual vacancy population: 0.0112 electrons
Vertical occupied level before transfer: 3.000 eV
Vertical empty level after transfer: 4.165 eV
First relaxed recapture level: 3.765 eV
Second relaxed recapture level: 3.965 eV
Short-range dielectric constant trial: 5.000
Two-transfer energy, short-range trial: -9.319 eV
Vertical empty level, short-range trial: 5.859 eV
First recapture level, short-range trial: 5.459 eV
Anneal temperature: 1300 K
Thermal energy at anneal: 0.112 eV
log10 thermal return ratio: -12.07
Oxide field: 2.000 MV/cm
Trap depth: 1.000 nm
Field shift at trap: 0.200 eV
Si-HfO2 conduction offset: 1.600 eV
Silicon conduction edge: 4.200 eV
Tunnelling mass / electron mass: 0.200
Tunnelling exponential: 0.00304
```
